# Why spin valves need contact resistance within the Fert-Jaffrès window: a program that tests the result

```python
"""
Resistance window of a two-terminal spin valve (ferromagnet / channel / ferromagnet).

Result under test, for a thin channel and negligible ferromagnet spin resistance:
  MR = (R_AP - R_P)/R_P = P^2/(1-P^2) / (1 + dwell/tau_s),
  P = gamma*r_b/(r_b + rho_n*t/2),  dwell = capacitance*t*r_b/2.
Symbols: r_b contact resistance times area, gamma its spin asymmetry;
rho_n, l_n, t channel resistivity, spin diffusion length and thickness;
rho_f, l_f, beta the same for the ferromagnet and its bulk spin asymmetry;
lead = length of each ferromagnet; tau_s = spin lifetime in the channel;
capacitance = e^2 dn/dmu per volume. P/AP = parallel/antiparallel.
Spin resistivities are 2*rho*(1 -+ beta), contacts 2*r_b*(1 -+ gamma).
Lengths are in micrometres, resistance times area in ohm um^2.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.optimize import brentq, minimize_scalar


@dataclass
class Valve:
    rho_n: float
    l_n: float
    t: float
    rho_f: float
    l_f: float
    lead: float
    beta: float
    gamma: float


def network(m, r_b, sign, flip=True):
    """Resistance and left-contact current polarization from a resistor network.
    sign=+1 parallel, -1 antiparallel; flip=False removes spin flips in channel."""
    nf, nn = 400, 300
    join = lambda left, mid, right: np.concatenate(
        [np.full(nf, left), np.full(nn, mid), np.full(nf, right)])
    h = join(m.lead / nf, m.t / nn, m.lead / nf)
    rho = join(m.rho_f, m.rho_n, m.rho_f)
    asym = join(m.beta, 0.0, sign * m.beta)
    length = join(m.l_f, m.l_n, m.l_f)
    leak = h / (4 * rho * length**2)
    if not flip:
        leak[nf:nf + nn] = 0.0
    spin = np.array([[1.0], [-1.0]])
    half = rho * (1 - spin * asym) * h          # half a cell of 2*rho*(1 -+ asym)
    link = half[:, :-1] + half[:, 1:]
    link[:, nf - 1] += 2 * r_b * (1 - spin[:, 0] * m.gamma)
    link[:, nf + nn - 1] += 2 * r_b * (1 - spin[:, 0] * sign * m.gamma)
    g = 1 / link
    diag = np.tile(leak, (2, 1))
    diag[:, :-1] += g
    diag[:, 1:] += g
    diag[:, 0] += 1 / half[:, 0]
    diag[:, -1] += 1 / half[:, -1]
    rhs = np.zeros_like(diag)
    rhs[:, 0] = 1 / half[:, 0]                  # left terminal at 1 V, right at 0 V
    band = np.zeros((3, diag.size))
    band[2] = diag.T.ravel()
    band[1, 1::2] = -leak
    band[0, 2:] = -g.T.ravel()
    v = solveh_banded(band, rhs.T.ravel()).reshape(-1, 2)
    j = (v[nf - 1] - v[nf]) * g[:, nf - 1]
    return 1 / j.sum(), (j[0] - j[1]) / j.sum()


def network_mr(m, r_b, flip=True):
    rp = network(m, r_b, 1, flip)[0]
    return network(m, r_b, -1, flip)[0] / rp - 1


def polarization(m, r_b, sign):
    x = np.tanh(m.t / (2 * m.l_n))
    channel = m.rho_n * m.l_n * (x if sign > 0 else 1 / x)
    r_f = m.rho_f * m.l_f
    return (m.beta * r_f + m.gamma * r_b) / (r_f + r_b + channel)


def resistance_p(m, r_b):
    r_f = m.rho_f * m.l_f
    b = m.beta * r_f + m.gamma * r_b
    return (2 * (1 - m.beta**2) * m.rho_f * m.lead + m.rho_n * m.t
            + 2 * (m.beta**2 * r_f + r_b) - 2 * b * polarization(m, r_b, 1))


def delta_r(m, r_b):
    r_f, r_n, u = m.rho_f * m.l_f, m.rho_n * m.l_n, m.t / m.l_n
    b, c = m.beta * r_f + m.gamma * r_b, r_f + r_b
    return 2 * b**2 / (c * np.cosh(u) + r_n / 2 * (1 + (c / r_n)**2) * np.sinh(u))


def mr(m, r_b):
    return delta_r(m, r_b) / resistance_p(m, r_b)


def exit_time(m, r_b, capacitance):
    """Mean exit time in P without spin flips, averaged equally over both spins,
    for a carrier starting beside a contact."""
    n = 300
    h = m.t / n
    times = []
    for s in (1, -1):
        g = 1 / (2 * m.rho_n * h)
        g_contact = 1 / (2 * r_b * (1 - s * m.gamma) + m.rho_n * h)
        band = np.zeros((2, n))
        band[0, 1:] = -g
        band[1] = 2 * g
        band[1, [0, -1]] = g + g_contact
        times.append(solveh_banded(band, np.full(n, capacitance * h / 2))[0])
    return np.mean(times)


def best(m):
    r_n = m.rho_n * m.l_n
    f = minimize_scalar(lambda y: -mr(m, r_n * np.exp(y)), bounds=(-4, 4),
                        method="bounded", options={"xatol": 1e-9})
    return r_n * np.exp(f.x), -f.fun


# General formulas against the network, with all resistances comparable
for thickness in (0.3, 0.8, 2.5):
    for r_b in (0.0, 0.4, 3.0):
        g = Valve(1.0, 1.0, thickness, 0.7, 1.0, 10.0, 0.4, 0.65)
        rp, pp = network(g, r_b, 1)
        ra, pa = network(g, r_b, -1)
        assert abs(rp / resistance_p(g, r_b) - 1) < 1e-3
        assert abs((ra - rp) / delta_r(g, r_b) - 1) < 2e-3
        assert abs(pp / polarization(g, r_b, 1) - 1) < 1e-3
        assert abs(pa / polarization(g, r_b, -1) - 1) < 1e-3

# Worked example: round model parameters, uniform density, diffusive transport
# (a real channel this thin may be partly ballistic)
temperature, density, mobility_si, tau_s = 300.0, 1e4, 0.4, 1e-9
mobility = mobility_si * 1e12
thermal_v = const.k * temperature / const.e
diffusion = mobility * thermal_v
rho_n = 1 / (const.e * density * mobility)
capacitance = const.e * density / thermal_v
l_n = np.sqrt(diffusion * tau_s)
m = Valve(rho_n, l_n, 0.2, 0.1, 0.02, 0.2, 0.5, 0.5)
r_n, u, gam = rho_n * l_n, m.t / l_n, m.gamma
ideal = gam**2 / (1 - gam**2)

print(f"temperature = {temperature:.0f} K, thermal voltage = {1e3*thermal_v:.2f} mV")
print(f"carrier density = {density:.0f} um^-3, mobility = {mobility_si:.1f} m^2/(V s)")
print(f"spin lifetime = {tau_s*1e9:.2f} ns, channel thickness t = {m.t:.2f} um")
print(f"diffusion constant = {diffusion*1e-12:.5f} m^2/s")
print(f"channel resistivity = {rho_n:.1f} ohm um")
print(f"spin diffusion length l_N = {l_n:.3f} um, t/l_N = {u:.4f}")
print(f"ferromagnet: resistivity = {m.rho_f:.2f} ohm um, l_F = {m.l_f:.3f} um, "
      f"lead length = {m.lead:.2f} um")
print(f"asymmetries: beta = {m.beta:.2f}, gamma = {gam:.2f} (no unit)")
print(f"r_F = {m.rho_f*m.l_f:.4f} ohm um^2, r_N = {r_n:.1f} ohm um^2")
print(f"rho_N t = {rho_n*m.t:.1f} ohm um^2, r_N l_N/t = {r_n/u:.0f} ohm um^2")
print(f"ideal MR = {100*ideal:.2f} %")
print(f"MR without barrier (diffusive model) = {100*mr(m, 0.0):.2e} %")

print("Sweep: r_b, Delta R, R_P in ohm um^2; MR in %; other columns no unit")
print("r_b | pol P | pol AP | dwell/tau_s | gain | survival | Delta R | R_P | "
      "MR | MR no flips")
for r_b in (30.0, 300.0, 3e3, 3e4, 3e5, 3e6):
    rp, pp = network(m, r_b, 1)
    ra, pa = network(m, r_b, -1)
    ratio = ra / rp - 1
    p_eff = gam * r_b / (r_b + rho_n * m.t / 2)
    gain = p_eff**2 / (1 - p_eff**2)
    dwell = capacitance * m.t * r_b / 2
    survival = 1 / (1 + dwell / tau_s)
    assert abs(ratio / (gain * survival) - 1) < 5e-3   # corrections of order (t/l_N)^2
    assert abs(ratio / mr(m, r_b) - 1) < 2e-3
    assert abs(pp / polarization(m, r_b, 1) - 1) < 1e-3
    assert abs(pa / polarization(m, r_b, -1) - 1) < 1e-3
    if r_b >= 3e3:
        assert abs(exit_time(m, r_b, capacitance) / dwell - 1) < 1e-3
    no_flip = network_mr(m, r_b, flip=False)
    print(f"{r_b:.0f} | {pp:.4f} | {pa:.5f} | {dwell/tau_s:.5f} | {gain:.5f} | "
          f"{survival:.4f} | {ra-rp:.4g} | {rp:.5g} | {100*ratio:.3f} | "
          f"{100*no_flip:.3f}")

# Without flips in the channel the upper edge must vanish
assert abs(network_mr(m, 3e6, flip=False) / ideal - 1) < 5e-3
assert network_mr(m, 3e6) < 0.1 * ideal

# MR loss follows the flip-free P exit time over spin lifetime, at fixed contacts
# (in AP, where the loss occurs, carriers leave sooner at this r_b)
r_fixed = 2e5
stay = exit_time(m, r_fixed, capacitance)
without = network_mr(m, r_fixed, flip=False)
print(f"Lifetime test at r_b = {r_fixed:.0f} ohm um^2: exit time = {stay*1e9:.3f} ns")
for x in (1 / 3, 1.0, 3.0):
    changed = replace(m, l_n=np.sqrt(diffusion * stay / x))
    kept = network_mr(changed, r_fixed) / without
    assert abs(kept * (1 + x) - 1) < 5e-3
    print(f"  exit time/tau_s = {x:.3f}: fraction of MR kept = {kept:.4f}")

# Half-value edges
edge = lambda y: mr(m, np.exp(y)) - ideal / 2
low = np.exp(brentq(edge, np.log(1.0), np.log(r_n)))
high = np.exp(brentq(edge, np.log(r_n), np.log(1e8)))
low_law = rho_n * m.t / 2 / (np.sqrt(2 - gam**2) - 1)
high_law = 2 * r_n / u
assert abs(low / low_law - 1) < 0.02 and abs(high / high_law - 1) < 0.02
print(f"lower half-value edge = {low:.1f} ohm um^2, estimate = {low_law:.1f} ohm um^2")
print(f"upper half-value edge = {high:.0f} ohm um^2, estimate = {high_law:.0f} ohm um^2")
print(f"upper edge/lower edge = {high/low:.1f}")

# Optimum: the leading law must become more accurate for a thinner channel
errors = []
factor = np.sqrt(2 / (1 - gam**2))
for thickness in (m.t, m.t / 10):
    r_opt, top = best(replace(m, t=thickness))
    top_law = ideal * (1 - thickness / l_n * factor)
    errors.append((abs(r_opt / (r_n * factor) - 1), abs(top - top_law)))
    print(f"t = {thickness:.2f} um: best r_b = {r_opt:.1f} ohm um^2, "
          f"MR = {100*top:.3f} %, estimated MR = {100*top_law:.3f} %")
assert errors[0][0] < 0.03 and errors[1][0] < 0.2 * errors[0][0]
assert errors[0][1] < 0.01 and errors[1][1] < 0.05 * errors[0][1]
print(f"estimated best r_b = {r_n*factor:.1f} ohm um^2")
r_opt = best(m)[0]
print(f"dwell time at best r_b for t = {m.t:.2f} um: "
      f"{capacitance*m.t*r_opt/2*1e9:.4f} ns")

# Thick channel: even the best contact cannot restore the ideal value
thick = replace(m, t=l_n)
r_thick, top_thick = best(thick)
assert abs(network_mr(thick, r_thick) / top_thick - 1) < 2e-3
assert top_thick < ideal / 2
print(f"t = l_N: best r_b = {r_thick:.1f} ohm um^2, MR = {100*top_thick:.3f} %")

# Limits: quadratic rise of MR, and saturation of Delta R rather than its decay
slope = np.log(network_mr(m, 4.0) / network_mr(m, 2.0)) / np.log(2)
assert abs(slope - 2) < 0.06
limit = 4 * gam**2 * r_n / np.sinh(u)
large = network(m, 1e7, -1)[0] - network(m, 1e7, 1)[0]
assert abs(large / limit - 1) < 0.03
print(f"MR power of r_b between 2 and 4 ohm um^2 = {slope:.3f}")
print(f"Delta R at r_b = 1e7 ohm um^2: {large:.0f} ohm um^2, limit = {limit:.0f} ohm um^2")

print("ALL CHECKS PASSED")
```

It prints:

```
temperature = 300 K, thermal voltage = 25.85 mV
carrier density = 10000 um^-3, mobility = 0.4 m^2/(V s)
spin lifetime = 1.00 ns, channel thickness t = 0.20 um
diffusion constant = 0.01034 m^2/s
channel resistivity = 1560.4 ohm um
spin diffusion length l_N = 3.216 um, t/l_N = 0.0622
ferromagnet: resistivity = 0.10 ohm um, l_F = 0.020 um, lead length = 0.20 um
asymmetries: beta = 0.50, gamma = 0.50 (no unit)
r_F = 0.0020 ohm um^2, r_N = 5017.7 ohm um^2
rho_N t = 312.1 ohm um^2, r_N l_N/t = 80678 ohm um^2
ideal MR = 33.33 %
MR without barrier (diffusive model) = 4.10e-09 %
Sweep: r_b, Delta R, R_P in ohm um^2; MR in %; other columns no unit
r_b | pol P | pol AP | dwell/tau_s | gain | survival | Delta R | R_P | MR | MR no flips
30 | 0.0807 | 0.00009 | 0.00019 | 0.00654 | 0.9998 | 2.417 | 369.69 | 0.654 | 0.654
300 | 0.3290 | 0.00093 | 0.00186 | 0.12131 | 0.9981 | 98.41 | 813.42 | 12.098 | 12.131
3000 | 0.4753 | 0.00912 | 0.01859 | 0.29181 | 0.9817 | 1398 | 4886.2 | 28.621 | 29.181
30000 | 0.4974 | 0.07837 | 0.18592 | 0.32876 | 0.8432 | 1.257e+04 | 45390 | 27.697 | 32.876
300000 | 0.4997 | 0.32509 | 1.85925 | 0.33287 | 0.3497 | 5.239e+04 | 4.5039e+05 | 11.633 | 33.287
3000000 | 0.5000 | 0.47447 | 18.59249 | 0.33329 | 0.0510 | 7.651e+04 | 4.5004e+06 | 1.700 | 33.329
Lifetime test at r_b = 200000 ohm um^2: exit time = 1.240 ns
  exit time/tau_s = 0.333: fraction of MR kept = 0.7498
  exit time/tau_s = 1.000: fraction of MR kept = 0.4997
  exit time/tau_s = 3.000: fraction of MR kept = 0.2496
lower half-value edge = 486.6 ohm um^2, estimate = 483.3 ohm um^2
upper half-value edge = 160260 ohm um^2, estimate = 161355 ohm um^2
upper edge/lower edge = 329.3
t = 0.20 um: best r_b = 8273.6 ohm um^2, MR = 30.147 %, estimated MR = 29.948 %
t = 0.02 um: best r_b = 8203.5 ohm um^2, MR = 32.997 %, estimated MR = 32.995 %
estimated best r_b = 8193.9 ohm um^2
dwell time at best r_b for t = 0.20 um: 0.0513 ns
t = l_N: best r_b = 9743.6 ohm um^2, MR = 7.930 %
MR power of r_b between 2 and 4 ohm um^2 = 1.962
Delta R at r_b = 1e7 ohm um^2: 79344 ohm um^2, limit = 80626 ohm um^2
ALL CHECKS PASSED
```
